# Lossless pupil fill limit from étendue

A spherical source of radius $r$, collected over a solid angle $\Omega$, can fill a wafer slit of width $W$ and height $H$ without loss only if the pupil fill ratio $p$ satisfies

$$p\;\ge\;p_{\min}=\frac{r^2\Omega}{W H\,\mathrm{NA}^2}.\tag{1}$$

This page derives (1) for rays and then solves the smallest wave model that contains it, with two source modes and three pupil cells. Both are applied to an undulator beam represented by an equivalent small source.

## Conventions

- The light is scalar and has a single wavelength $\lambda$. Source and wafer are in vacuum.
- A direction at the wafer is given by its direction cosines $u=\sin\theta\cos\phi$ and $v=\sin\theta\sin\phi$, with $\theta$ measured from the wafer normal. The pupil is the disc $u^2+v^2\le\mathrm{NA}^2$, where NA is the numerical aperture.
- The pupil fill ratio $p$ is the lit fraction of that disc, measured by area in the $(u,v)$ plane. The lit region is the same at every point of the slit.
- The optics are passive and static, and they leave the wavelength unchanged.
- The efficiency $\eta$ is the fraction of the collected power $\Phi$ that arrives inside both the slit and the lit region of the pupil. "Lossless" means $\eta=1$.

## The general statement for rays

The étendue of a set of rays crossing a plane is its volume in position and direction:

$$G=\int dx\,dy\,du\,dv=\int\cos\theta\,dA\,d\Omega .$$

The two forms agree because $du\,dv=\sin\theta\cos\theta\,d\theta\,d\phi=\cos\theta\,d\Omega$. By Liouville's theorem, optics that map each ray to one ray conserve $G$. If the mirrors absorb nothing, they also conserve the radiance along each ray.

**Source.** We take a sphere of uniform radiance $L$ and a collector that accepts the same set of directions from every point of it. The rays leaving in any one direction cross a disc of area $\pi r^2$ perpendicular to that direction. Integration over the accepted directions gives

$$G_s=\pi r^2\Omega,\qquad \Phi=L\,G_s .$$

**Wafer.** The slit has area $WH$ and the lit part of the pupil has area $p\,\pi\mathrm{NA}^2$, so the accepted étendue is

$$G_w=p\,\pi\,\mathrm{NA}^2\,WH .$$

**Limit.** The delivered power is at most $L\,G_w$, and it is at most $\Phi$. The factors of $\pi$ cancel in $G_w/G_s=p/p_{\min}$, which leaves

$$\eta\;\le\;\min\!\left(1,\frac{p}{p_{\min}}\right).\tag{2}$$

Setting $\eta=1$ gives (1) as a necessary condition. If $p_{\min}>1$, even the full pupil loses light.

The source enters through $G_s$ alone. Any beam of known étendue can therefore be replaced in (1) by an equivalent sphere with $r^2\Omega=G_s/\pi$.

## From rays to modes

For the wave model we impose periodic boundary conditions on the slit. The field is then a sum of plane waves $\exp[2\pi i(mx/W+ny/H)]$ with integers $m,n$ and direction cosines

$$u=\frac{m\lambda}{W},\qquad v=\frac{n\lambda}{H}.$$

Cross terms between different waves integrate to zero over the slit, so their powers add. We scale each amplitude so that its squared modulus is the power it carries.

Each wave occupies a rectangular *pupil cell* of area $\lambda^2/(WH)$, centred on its direction. Multiplying by the slit area gives an étendue of $\lambda^2$ per mode. We accordingly assign the étendue $G_s=M\lambda^2$ to a beam of $M$ mutually incoherent modes of equal power.

A cell belongs to the pupil if its centre lies in the pupil disc. Let $Q$ be the number of such cells and $N$ the number that are lit, so that the fill ratio of the mode model is $p=N/Q$. The area of the pupil divided by the area of one cell is

$$Q_0=\frac{\pi\,\mathrm{NA}^2\,WH}{\lambda^2}.$$

With $\pi r^2\Omega=M\lambda^2$, the ray limit (1) reads

$$p_{\min}=\frac{M}{Q_0}.\tag{3}$$

## The smallest model: two modes, three cells

We want one fill ratio below the limit, one at it and one above it. For a slit with $Q=Q_0$, the limit (3) is $M/Q$, so a nonempty fill below it requires $M\ge2$, and a fill above it requires $Q>M$. The smallest choice is $M=2$ and $Q=3$.

### The beam

We work at $\lambda$ = 13.5 nm and NA = 0.33. The model undulator beam has an assumed mode number $M$ = 2, so its étendue is 364.5 nm² sr. Its cone has an assumed half-angle $\theta_0$ = 50 µrad. The equivalent source has

$$\Omega=4\pi\sin^2\frac{\theta_0}{2},\qquad r=\lambda\sqrt{\frac{M}{\pi\Omega}},$$

which gives $\Omega$ = 7.85 × 10⁻⁹ sr and $r$ = 0.122 mm. These and all later beam numbers belong to the model.

### The slit

We choose a miniature slit with $W/H=2$ and $Q_0=3$:

$$H=\frac{\lambda}{\mathrm{NA}}\sqrt{\frac{3}{2\pi}} .$$

Then $W$ = 56.5 nm and $H$ = 28.3 nm. In units of the cell spacings, the pupil radius is $\mathrm{NA}\,W/\lambda$ = 1.38 along $u$ and $\mathrm{NA}\,H/\lambda$ = 0.691 along $v$. The first lies between 1 and 2 and the second is below 1, so the pupil contains the waves $n=0$, $m=-1,0,+1$ and no others. Hence $Q=Q_0=3$.

The two outer waves form a dipole at $u/\mathrm{NA}=\pm$0.724. Inserting $r$, $\Omega$, $W$ and $H$ in (1) gives $p_{\min}$ = 0.667, the value $2/3$ of (3).

### Solution for every lossless illuminator

Let $a$ be the column of the two source amplitudes and $b$ the column of the three cell amplitudes. A linear illuminator is a $3\times2$ matrix $T$ with $b=Ta$. A pupil stop after it removes the cells that are meant to be dark.

The source is described by its coherency matrix, which for two incoherent modes of equal power is

$$J=\langle aa^\dagger\rangle=\frac{\Phi}{2}\,\mathbb 1_2 .$$

Here the brackets denote an average over the fluctuations of the source. An illuminator that conserves power for every input obeys $T^\dagger T=\mathbb 1_2$. Then $TT^\dagger$ is a projector of rank 2 in a space of three dimensions, and it can be written as $\mathbb 1_3-ww^\dagger$ with a unit vector $w$. This vector is the combination of cells that receives no light. The output coherency matrix and the power in cell $m$ are

$$J'=TJT^\dagger=\frac{\Phi}{2}\left(\mathbb 1_3-ww^\dagger\right),\qquad \Phi_m=\frac{\Phi}{2}\left(1-|w_m|^2\right).\tag{4}$$

Two consequences follow from (4).

1. No cell receives more than $\Phi/2$, the power of one source mode. This is the mode form of the statement that radiance cannot increase.
2. Cell $m$ is dark when $|w_m|=1$. A unit vector has at most one such component, so at least two of the three cells carry light. Lossless operation therefore requires $p\ge2/3$.

### An illuminator that reaches the limit

With the rows ordered $m=-1,0,+1$, consider the family with mixing angle $\chi$:

$$T=\begin{pmatrix}\cos\chi/\sqrt2&-1/\sqrt2\\-\sin\chi&0\\ \cos\chi/\sqrt2&1/\sqrt2\end{pmatrix},\qquad w=\begin{pmatrix}\sin\chi/\sqrt2\\ \cos\chi\\ \sin\chi/\sqrt2\end{pmatrix}.$$

The columns of $T$ are orthonormal and perpendicular to $w$. Equation (4) gives

$$\Phi_0=\frac{\Phi}{2}\sin^2\chi,\qquad \Phi_{\pm1}=\frac{\Phi}{4}\left(1+\cos^2\chi\right),\qquad J'_{-1,+1}=-\frac{\Phi}{4}\sin^2\chi .$$

**One lit cell.** A stop that passes the central cell alone gives $\eta=\tfrac12\sin^2\chi$. The maximum is $1/2$, at $\chi=\pi/2$.

**Two lit cells.** A stop that passes the dipole gives $\eta=\tfrac12(1+\cos^2\chi)$, which equals 1 at $\chi=0$. At that setting $J'$ is diagonal. The two waves do not interfere, and the slit is filled uniformly and without loss.

**Three lit cells.** With no stop, $\eta=1$ for every $\chi$. The three powers are equal when $\sin^2\chi=2/3$, that is, at $\chi$ = 54.7°.

The table compares the best efficiency of the model with the ray bound (2), evaluated for the equivalent source and the miniature slit.

| Lit cells $N$ | Fill $p$ | Best $\eta$ in the model | Ray bound (2) |
|---|---|---|---|
| 1 | 1/3 | 1/2 | 0.500 |
| 2 | 2/3 | 1 | 1 |
| 3 | 1 | 1 | 1 |

The model attains the ray bound at each of its three fill ratios.

### Partly coherent modes

Now give the two source modes a real degree of coherence $\mu$, with $0\le\mu\le1$:

$$J=\frac{\Phi}{2}\begin{pmatrix}1&\mu\\ \mu&1\end{pmatrix}.$$

The eigenvalues are $\Phi(1\pm\mu)/2$. A single cell is fed by one row $t$ of $T$, whose norm is at most 1. Its power $tJt^\dagger$ is at most the larger eigenvalue, so

$$\eta\le\frac{1+\mu}{2}\qquad(N=1),$$

with equality for $t=(1,1)/\sqrt2$. An assumed $\mu$ = 0.6 allows $\eta$ = 0.800. This exceeds the value $1/2$ from (2), whose premise of uniform radiance corresponds to equal eigenvalues.

The lossless threshold stays in place. Let $T_N$ consist of the $N$ rows of $T$ that feed lit cells. The lost power is $\mathrm{tr}[(\mathbb 1_2-T_N^\dagger T_N)J]$, and the first factor is positive semidefinite. For $\mu<1$ the matrix $J$ is positive definite, so zero loss forces $T_N^\dagger T_N=\mathbb 1_2$ and hence $N\ge2$. At $\mu=1$ the beam is a single mode of étendue $\lambda^2$, and one cell suffices.

## Any number of modes

For $M$ incoherent modes of equal power, $T_N$ is an $N\times M$ matrix. It has at most $\min(M,N)$ nonzero singular values $s_k$, and passivity requires $s_k\le1$. Therefore

$$\eta=\frac1M\,\mathrm{tr}\big(T_NT_N^\dagger\big)=\frac1M\sum_k s_k^2\le\min\!\left(1,\frac NM\right).\tag{5}$$

This argument includes illuminators that absorb light or split beams. Lossless operation requires $p\ge M/Q$. When $Q=Q_0$, (5) coincides with (2), and this condition coincides with (1).

For other slits the difference between $Q$ and $Q_0$ can be bounded. Every point of a cell lies within half a cell diagonal of its centre. As a fraction of the pupil radius, that distance is

$$\epsilon=\frac{1}{2}\frac{\lambda}{\mathrm{NA}}\sqrt{\frac1{W^2}+\frac1{H^2}} .$$

For $\epsilon<1$, the cells of the pupil cover the disc of radius $(1-\epsilon)\mathrm{NA}$ and lie inside the disc of radius $(1+\epsilon)\mathrm{NA}$. Comparing areas gives $(1-\epsilon)^2\le Q/Q_0\le(1+\epsilon)^2$, and so

$$\frac{p_{\min}}{(1+\epsilon)^2}\le\frac MQ\le\frac{p_{\min}}{(1-\epsilon)^2}.\tag{6}$$

## Numbers for a full slit

Take $W$ = 26 mm and $H$ = 2 mm, with the same wavelength and NA, and ask for a fill ratio $p$ = 0.1. The full pupil accepts an étendue of 17.8 mm² sr, which corresponds to $Q_0$ = 9.76 × 10¹⁰ cells. By (6), the mode limit and the ray limit differ by a fraction of at most 2.1 × 10⁻⁵.

The table sets the undulator beam beside a wide-angle spherical source with an assumed radius of 0.5 mm and an assumed collection angle of 5 sr.

| Quantity | Model undulator beam | Wide-angle model source |
|---|---|---|
| $r$ (mm) | 0.122 | 0.5 |
| $\Omega$ (sr) | 7.85 × 10⁻⁹ | 5 |
| $G_s$ (mm² sr) | 3.64 × 10⁻¹⁰ | 3.93 |
| $G_s/\lambda^2$ | 2 | 2.15 × 10¹⁰ |
| $p_{\min}$ | 2.05 × 10⁻¹¹ | 0.221 |
| Upper bound on $\eta$ at the requested fill | 1 | 0.453 |

For the wide-angle source the requested fill lies below $p_{\min}$, so light must be lost. At the same collection angle, (1) is met when the radius is no larger than $\mathrm{NA}\sqrt{pWH/\Omega}$ = 0.337 mm.

For the undulator beam the requested fill lies above $p_{\min}$. It contains $N\approx pQ_0$ = 9.76 × 10⁹ cells, while $J'=TJT^\dagger$ has rank at most 2. Equal and mutually incoherent powers in $N$ cells would require rank $N$, so a static illuminator cannot produce them from this beam.

The three-cell model shows the same obstruction. For a lossless illuminator, equal powers require $|w_m|^2=1/3$, and (4) then gives diagonal elements $\Phi/3$ and off-diagonal elements of modulus $\Phi/6$. Every pair of cells then has a degree of coherence of modulus $1/2$. The pair $m=\pm1$ is the sole source of a fringe of period $W/2$, so no other term can cancel that fringe. A lossless illuminator with equal powers in the three cells therefore does not light the slit uniformly.

If the exposure is averaged over $K$ static settings of the illuminator, each setting obeys (5), and so does the average. The rank of the averaged coherency matrix is at most $MK$. An equal, mutually incoherent fill of $N$ cells from the two-mode beam therefore needs $K\ge N/2$, which is 4.88 × 10⁹ settings for the full slit at the requested fill.